# Self-adjointness of the radial Dirac–Coulomb operator

## 1. Two exact states for $\kappa=-1$

Take one electron and a fixed point charge, with $\hbar=c=m=1$ and $\nu=Z\alpha>0$. In the channel $\kappa=\pm1,\pm2,\dots$ the state $\psi=(G,F)$ has norm $\int_0^\infty(|G|^2+|F|^2)\,dr$, and

$$H\psi=\Big((1-\tfrac{\nu}{r})G-F'+\tfrac{\kappa}{r}F,\;\; G'+\tfrac{\kappa}{r}G-(1+\tfrac{\nu}{r})F\Big).$$

Then $H\psi=E\psi$ reads $G'=-\kappa G/r+(E+1+\nu/r)F$ and $F'=\kappa F/r-(E-1+\nu/r)G$.

Set $\kappa=-1$, $\nu<1$, and try $\psi=(\nu,\,s-1)\,r^se^{-\nu r}$. In the first equation the $1/r$ terms give $s\nu=\nu+\nu(s-1)$, an identity. In the second they give $s(s-1)=-(s-1)-\nu^2$, so $s=\pm\gamma$ with $\gamma=\sqrt{1-\nu^2}$. The constant terms give $-\nu^2=(E+1)(s-1)$ and $-\nu(s-1)=-(E-1)\nu$; the latter says $E=s$, and the former then holds.

The state $s=+\gamma$ is the $1s$ level, $E=\gamma$, which tends to the rest energy as $\nu\to0$. The state $s=-\gamma$ has $E=-\gamma$ and density $r^{-2\gamma}$, normalizable exactly when $\gamma<1/2$, that is $\nu>\sqrt3/2$; at $\gamma=1/2$ the integral $\int dr/r$ diverges. Their overlap carries the factor $\nu^2+(\gamma-1)(-\gamma-1)=2\nu^2\neq0$. Eigenvectors of one self-adjoint operator with different eigenvalues are orthogonal, so above $\sqrt3/2$ these two belong to different operators with the same differential expression.

With $1/\alpha=137.036$, $\nu=\sqrt3/2$ is $Z=118.68$. For Ce$^{57+}$, $\nu=58/137.036=0.42325$ and $\gamma=0.90601$, so $1-2\gamma=-0.812<0$ and the singular state is excluded by the norm alone. The binding energy (point nucleus, no recoil, no radiative corrections) is $(1-0.90601)\times511.0=48.03$ keV.

## 2. All functions the operator can act on

Let $H_{\min}$ be $H$ on smooth functions of compact support in $(0,\infty)$. Its adjoint $H_{\max}$ acts on all $\psi\in L^2$ with $H\psi\in L^2$ as a distribution; then $\psi'$ is locally square integrable and $\psi$ is absolutely continuous. The mass term is bounded, so $f=H_0\psi$, with $H_0$ the massless expression, is also in $L^2$. Solving for the derivatives,

$$\psi'=\frac{A}{r}\psi+g,\qquad A=\begin{pmatrix}-\kappa&\nu\\-\nu&\kappa\end{pmatrix},\qquad g=(f_2,-f_1),\qquad A^2=\gamma^2\equiv\kappa^2-\nu^2 .$$

For $\gamma>0$ the vectors $u_\pm=(\nu,\kappa\pm\gamma)$ satisfy $Au_\pm=\pm\gamma u_\pm$: the first row gives $-\kappa\nu+\nu(\kappa\pm\gamma)=\pm\gamma\nu$, the second $-\nu^2+\kappa^2\pm\kappa\gamma=\pm\gamma(\kappa\pm\gamma)$. The projectors $P_\pm=(1\pm A/\gamma)/2$ decouple the system into $(r^{\mp\gamma}P_\pm\psi)'=r^{\mp\gamma}P_\pm g$.

For the minus part $s^{\gamma}g$ is integrable at $0$, so $P_-\psi=r^{-\gamma}\big[b\,u_-+\int_0^r s^\gamma P_-g\,ds\big]$, and by Cauchy–Schwarz the integral term is at most $\|P_-\|\|g\|\sqrt{r/(1+2\gamma)}$.

For the plus part with $\gamma<1/2$, $s^{-\gamma}$ is square integrable at $0$, and the same step gives $a\,u_+r^\gamma$ plus a term bounded by $\|P_+\|\|g\|\sqrt{r/(1-2\gamma)}$. Hence

$$\psi=a\,r^{\gamma}u_++b\,r^{-\gamma}u_-+\rho,\qquad|\rho|\le C\sqrt r\qquad(0<\gamma<\tfrac12).\tag{1}$$

Every $(a,b)\in\mathbb C^2$ occurs, since the two powers times a smooth cutoff lie in the domain.

For $\gamma\ge1/2$, $\psi\in L^2$ forces $b=0$. The plus part is integrated from $r=1$: $P_+\psi=r^\gamma\big[P_+\psi(1)-\int_r^1s^{-\gamma}P_+g\,ds\big]$, where $\int_r^1s^{-2\gamma}ds$ is below $r^{1-2\gamma}/(2\gamma-1)$, or equals $\ln(1/r)$ at $\gamma=1/2$. So $|\psi|\le C\sqrt{r\ln(1/r)}$ near $0$.

For $\gamma^2\le0$ use the propagator $e^{A\tau}$, which is $1+A\tau$ when $A^2=0$ and $\cos\sigma\tau+(A/\sigma)\sin\sigma\tau$ when $A^2=-\sigma^2$. It grows at most linearly, so

$$\psi=e^{A\ln r}c+\rho,\qquad\rho=\int_0^re^{A\ln(r/s)}g\,ds,\qquad|\rho|\le C\sqrt r,\tag{2}$$

because $\int_0^r(1+\|A\|\ln(r/s))^2ds\propto r$.

The program tests the bounds for $\gamma>0$ with a singular source at $Z=130$, at $\nu=\sqrt3/2$ and for cerium.

## 3. The boundary form

Define $W[\psi,\varphi]=\bar G_1F_2-\bar F_1G_2$. In $\langle H\psi,\varphi\rangle-\langle\psi,H\varphi\rangle$ the real symmetric multiplication terms cancel, leaving $-\bar F_1'G_2+\bar G_1'F_2+\bar G_1F_2'-\bar F_1G_2'=W'$. Thus $W'$ is a sum of products of $L^2$ functions and is integrable, so $W$ has limits at both ends; $W$ is itself integrable, so its limit at infinity is zero:

$$\langle H\psi,\varphi\rangle-\langle\psi,H\varphi\rangle=-W(0).\tag{3}$$

For $\gamma\ge1/2$, $|W|\le Cr\ln(1/r)\to0$, so $H_{\max}$ is symmetric: $H_{\max}\subset H_{\max}^*=\overline{H_{\min}}$. The opposite inclusion holds because $H_{\min}$ is symmetric. The closure equals its adjoint, which is essential self-adjointness.

For $0<\gamma<1/2$, terms containing $\rho$ vanish as $r^{1/2-\gamma}$, $W[u_\pm,u_\pm]=0$, and $W[u_+,u_-]=\nu(\kappa-\gamma)-(\kappa+\gamma)\nu=-2\nu\gamma$. Therefore

$$\langle H\psi,\varphi\rangle-\langle\psi,H\varphi\rangle=2\nu\gamma\,(\bar a_1b_2-\bar b_1a_2).\tag{4}$$

This is not identically zero, so $H_{\max}$ is not symmetric and cannot be the self-adjoint closure. For $\gamma^2\le0$, $e^{A\tau}$ is real with determinant $e^{\tau\,\mathrm{tr}A}=1$, so $W(0)=W[c_1,c_2]$, again nonzero. Essential self-adjointness holds exactly when

$$\nu^2\le\kappa^2-\tfrac14 .$$

The three-dimensional operator, defined on functions supported away from the nucleus, is the direct sum over channels, and $|\kappa|=1$ fails first, giving $Z\alpha\le\sqrt3/2$ with equality included.

The closure $H_{\max}^*$ consists of the $\varphi$ for which (4) vanishes against every $(a_1,b_1)$, so $a=b=0$ (or $c=0$). A self-adjoint extension lies between the closure and $H_{\max}$ and corresponds to a subspace $L\subset\mathbb C^2$; its adjoint corresponds to the annihilator of $L$ under the nondegenerate form (4), of dimension $2-\dim L$. Equality requires $\dim L=1$ and $\bar ab$ real. The extensions are

$$b/a=\beta\in\mathbb R\cup\{\infty\},$$

with $\beta$ in units of $(\hbar/mc)^{2\gamma}$: each finite nonzero $\beta$ introduces a length absent from the Coulomb field. The states of section 1 belong to $\beta=0$ and $\beta=\infty$.

The threshold is tested on the solution of $(H-i)\psi=0$ that decays at infinity, integrated inward. It has $b\ne0$, since otherwise $W(0)=0$ and (3) would give $-2i\|\psi\|^2=0$. It is normalizable when the slope of $\ln(r|\psi|^2)$ against $\ln r$ is positive. That slope vanishes at $\nu=0.8660254$ for $\kappa=\pm1$ and $1.936492$ for $\kappa=2$, matching $\sqrt3/2$ and $\sqrt{15}/2$. At $\sqrt3/2$ successive decades of $r$ contribute to the norm in the ratio $0.9999999$, a logarithmic divergence. Formula (4) is tested by quadrature.

## 4. Finite potential energy

Require $\int|\psi|^2dr/r<\infty$ for every $\psi$ in the domain. Only $r<1$ matters. In (1), $|\rho|^2/r\le C^2$ and $r^{2\gamma-1}$ is integrable because $\gamma>0$, whereas

$$\int_\epsilon\frac{|\psi|^2}{r}dr=\frac{|b|^2|u_-|^2}{2\gamma}\,\epsilon^{-2\gamma}\,(1+o(1)).\tag{5}$$

Finiteness is equivalent to $b=0$. Each extension contains functions with $(a,b)\neq0$ on its line, so exactly one passes, $\beta=0$. For $|\kappa|=1$ this covers $\sqrt3/2<\nu<1$.

For the $1s$ state the spinor factor cancels, and $\int_0^\infty r^{p}e^{-2\nu r}dr=\Gamma(p+1)/(2\nu)^{p+1}$ gives

$$\langle V\rangle=-\nu\,\frac{\Gamma(2\gamma)\,2\nu}{\Gamma(2\gamma+1)}=-\frac{\nu^2}{\gamma}=\nu\frac{d}{d\nu}\sqrt{1-\nu^2},$$

the Hellmann–Feynman value. For the model charge $Z=130$, $\nu=0.948656$ and $\gamma=0.316310$, so $\langle V\rangle=-0.899948/0.316310=-2.8451\,mc^2=-1453.9$ keV, with binding $(1-0.316310)\times511.0=349.4$ keV. Quadrature and a finite difference of shooting energies confirm $\langle V\rangle$.

For the lowest $\beta=+1$ level, $\langle V\rangle$ cut at $\epsilon=10^{-4},10^{-8},10^{-12}$ is $-218.3$, $-7.355\times10^4$, $-2.495\times10^7\,mc^2$. The ratios are $336.9$ and $339.2$, against $10^{8\gamma}=10^{2.5305}=339.2$. The leading terms omitted in (5), a constant and the cross term $\propto ab\ln(1/\epsilon)$, are of relative order $\epsilon^{2\gamma}\ln(1/\epsilon)$ and matter most at the first cut.

As $\nu\to1$, $E\to0$ continuously but with infinite slope, since $\nu\,dE/d\nu=\langle V\rangle=-\nu^2/\gamma\to-\infty$, so the endpoint needs separate treatment (section 6).

## 5. Spectrum of every extension

For $|E|<1$ put $p=\sqrt{1+E}$, $q=\sqrt{1-E}$, $\lambda=pq$, $G=p(x+y)$, $F=-q(x-y)$. Dividing the equations by $p$ and $-q$,

$$(x+y)'=-\tfrac{\kappa}{r}(x+y)-\big(\lambda+\tfrac{\nu q}{pr}\big)(x-y),\qquad(x-y)'=\tfrac\kappa r(x-y)-\big(\lambda-\tfrac{\nu p}{qr}\big)(x+y).$$

With $p/q-q/p=2E/\lambda$, $p/q+q/p=2/\lambda$, $\eta=\nu E/\lambda$, $\mu=\nu/\lambda$ and $\mu^2-\eta^2=\nu^2$, half the sum and half the difference are

$$x'=-\lambda x+\frac{\eta x+(\mu-\kappa)y}{r},\qquad y'=\lambda y-\frac{(\mu+\kappa)x+\eta y}{r}.$$

Let $z=2\lambda r$, $(x,y)=e^{-z/2}z^\gamma(X,Y)$, $D=z\,d/dz$. Then $(D+\gamma-\eta)X=(\mu-\kappa)Y$ and $(D+\gamma+\eta-z)Y=-(\mu+\kappa)X$. Applying the second operator to the first equation gives the right side $(\kappa^2-\mu^2)X=(\gamma^2-\eta^2)X$, which cancels the constant on the left; with $D^2=z^2d^2/dz^2+D$ and division by $z$,

$$zX''+(2\gamma+1-z)X'-(\gamma-\eta)X=0 .$$

This is Kummer's equation with $k=\gamma-\eta$, $l=2\gamma+1$ and solutions $M(k,l,z)$ and $z^{1-l}M(k-l+1,2-l,z)$. The terms of $M(k,l,z)=\sum_n(k)_nz^n/((l)_nn!)$ approach $[\Gamma(l)/\Gamma(k)]\,n^{k-l}z^n/n!$ and peak at $n\approx z$, so $M\sim[\Gamma(l)/\Gamma(k)]e^zz^{k-l}$. In

$$U=\frac{\Gamma(1-l)}{\Gamma(k-l+1)}M(k,l,z)+\frac{\Gamma(l-1)}{\Gamma(k)}z^{1-l}M(k-l+1,2-l,z)$$

both terms grow as $e^zz^{k-l}/[\Gamma(k)\Gamma(k-l+1)]$, times $\Gamma(1-l)\Gamma(l)=\pi/\sin\pi l$ and $\Gamma(l-1)\Gamma(2-l)=-\pi/\sin\pi l$. These cancel. At large $z$ the equation admits only two behaviours, $X\sim z^{-k}$ (balancing $-zX'$ against $kX$) and $X\sim e^zz^{k-l}$, so a solution without the second behaves as $z^{-k}$, and with the factor $e^{-z/2}$ $U$ gives the decaying solution. Near zero $x\approx x_+z^{\gamma}+x_-z^{-\gamma}$, with $x_+=\Gamma(-2\gamma)/\Gamma(-\gamma-\eta)$ and $x_-=\Gamma(2\gamma)/\Gamma(\gamma-\eta)$. For the power $s$, $y_s=(s-\eta)x_s/(\mu-\kappa)$, so the coefficient in $G$ is $p\,x_s(\mu-\kappa-\eta+s)/(\mu-\kappa)$, to be set against $\nu a$ or $\nu b$. The next terms, $r^{1-\gamma}$, belong to $\rho$ because $\gamma<1/2$. The levels of extension $\beta$ solve $\beta=\beta(E)$ with

$$\beta(E)=(2\lambda)^{-2\gamma}\,\frac{\Gamma(2\gamma)\,\Gamma(-\gamma-\eta)}{\Gamma(-2\gamma)\,\Gamma(\gamma-\eta)}\;\frac{\mu-\eta-\kappa-\gamma}{\mu-\eta-\kappa+\gamma}.\tag{6}$$

The factor $\mu-\kappa$ has cancelled, and $\mu=\kappa$ follows by continuity.

For $\kappa=-1$, $\mu-\eta=\nu q/p>0$ keeps the last fraction positive and finite. Zeros occur at $\eta=n+\gamma$, which is the Sommerfeld formula $E=[1+\nu^2/(n+\gamma)^2]^{-1/2}$; poles occur at $\eta=n-\gamma$. At $n=0$ these are $E=\pm\gamma$, the states of section 1. For $\kappa=+1$ and $\eta=\gamma$, $\mu^2=\gamma^2+\nu^2=1$, the last denominator vanishes and removes the $n=0$ zero.

Applying (4) to two decaying solutions with $a=1$ gives $(E_1-E_2)\langle\psi_1,\psi_2\rangle=2\nu\gamma(\beta_2-\beta_1)$, so

$$d\beta/dE=-\|\psi\|^2/(2\nu\gamma)<0.\tag{7}$$

As $E\to-1$, $\eta\to-\infty$, the ratio $\Gamma(|\eta|-\gamma)/\Gamma(|\eta|+\gamma)$ tends to $|\eta|^{-2\gamma}$, $\lambda|\eta|\to\nu$, and the fraction tends to $1$, so $\beta\to(2\nu)^{-2\gamma}\Gamma(2\gamma)/\Gamma(-2\gamma)$, which is $-0.2472$ at $Z=130$. By (7), $\beta(E)$ falls from there to $-\infty$ at $E=-\gamma$, then from $+\infty$ through $0$ at $E=\gamma$. Extensions with $\beta<-0.2472$ bind a level between the negative continuum and $-\gamma$. Shooting with series solutions, independent of (6), agrees: levels $0.3163,\,0.8113,\,0.9254$ for $\beta=0$, and lowest levels $-0.3163$ $(\beta=\infty)$, $-0.2084$ $(\beta=+1)$, $-0.4473$ $(\beta=-1)$, all in $mc^2$.

## 6. The endpoint $\nu=1$ and beyond

For $|\kappa|=1$, $\nu\ge1$, every self-adjoint extension is larger than the closure and contains some $\psi$ with $c\ne0$ in (2). Its potential energy is governed by $\int|e^{A\tau}c|^2d\tau$ over $\tau\to-\infty$. The vector $e^{A\tau}c$ never vanishes, and it is constant or linearly growing at $\nu=1$ and periodic for $\nu>1$, so the integral diverges. No extension passes: the criterion selects for $Z\alpha<1$ and fails at $Z\alpha=1$ itself. At $\nu=1$, $\kappa=-1$, with $u_0=(1,-1)$, $w=(1,0)$, $Aw=u_0$, $Au_0=0$, the solutions are $u_0$ and $u_0\ln r+w$. Even the limiting state $u_0e^{-r}$, $E=0$, has logarithmically divergent $\langle V\rangle$.

The test minimizes $\int|\psi|^2dr/r$ on $e^{-T}<r<1$ over all solutions at a fixed real energy, normalized at $r=1$. Doubling $T$ multiplies the minimum by $1.0009$ at $Z=130$ (saturation), $1.974$ at $\nu=1$ and $2.009$ at $Z=150$ (growth proportional to $T$).

## 7. A shrinking nucleus as a check, $\kappa=-1$

Take $V=-\nu/R$ for $r<R$; the potential is bounded and no choice of extension arises. For $R\ll1$, drop $E$ and the mass against $\nu/R=k$. Inside, $G'=G/r+kF$, $F'=-F/r-kG$, and substitution verifies the solution vanishing at $0$: $G=\sin kr$, $F=\cos kr-\sin kr/(kr)$. At $R$, $t=F/G=\cot\nu-1/\nu$. Matching to (1),

$$\nu t\,(aR^\gamma+bR^{-\gamma})=(\gamma-1)aR^\gamma-(1+\gamma)bR^{-\gamma}\;\Rightarrow\;\beta_R=R^{2\gamma}\,\frac{\gamma-1-\nu t}{\nu t+1+\gamma},$$

up to relative $O(R)$. The denominator equals $\gamma+\nu\cot\nu>0$, and for $\nu<1$ the factor $R^{2\gamma}$ vanishes as $R\to0$, so $\beta_R\to0$ and the levels tend to those of $\beta=0$ in this model. By (7) the first-order $1s$ shift is $\delta E=-2\nu\gamma\beta_R/N$, with $N=2(1-\gamma)\Gamma(2\gamma+1)/(2\nu)^{2\gamma+1}$, since $|u_+|^2=\nu^2+(1-\gamma)^2=2(1-\gamma)$.

At $Z=130$: $t=-0.336978$, $\nu t=-0.319676$, $\beta_R/R^{2\gamma}=-0.364014/0.996634=-0.365243$, $N=0.431399$, and $\delta E/R^{2\gamma}=0.600139\times0.365243/0.431399=0.50811$. For $R=8\text{ fm}/386.16\text{ fm}=0.020717$, $R^{2\gamma}=0.08607$ and $\delta E=0.04373$; the full solution gives $0.04196\,mc^2=21.4$ keV, so first order is high by $4\%$ of the full shift. At $R=10^{-6}$ the values $8.1327\times10^{-5}$ and $8.1318\times10^{-5}$ differ by $10^{-4}$ of the shift. Two corrections are neglected: higher orders in $\beta_R$, of relative order $R^{2\gamma}$, and the relative $O(R)$ correction to $\beta_R$. At $R=10^{-6}$ only the first matters ($R^{2\gamma}=1.6\times10^{-4}$); at $8$ fm they have opposite signs, about $+7\%$ and $-2.5\%$, and partly cancel. Only the second radius is asserted as a test.

At $\nu=1$ write $\varphi\approx c_1u_0+c_2(u_0\ln r+w)$. Matching, $-(c_1+c_2\ln R)=t(c_1+c_2\ln R+c_2)$, so $c_2/c_1=1/[\ln(1/R)-t/(1+t)]\to0$, where $1+t=\cot1\neq0$. Using (3) with $\psi=u_0e^{-r}$ (norm $1$, $E=0$), $W[u_0,w]=1$ and $\langle\psi,\varphi\rangle\approx c_1$ gives $-Ec_1=-c_2$. Thus $E\approx1/\ln(1/R)$ at leading order; with $\xi=c_2/c_1$, an expansion $E=\xi+C\xi^2+\dots$ gives $1/E=1/\xi-C+O(\xi)$, and $1/\xi=\ln(1/R)-t/(1+t)$, so $1/E$ differs from $\ln(1/R)$ by a constant plus $O(\xi)$ and differences are compared. From $E=0.054595$ at $R=10^{-8}$ and $0.027262$ at $10^{-16}$, $1/E$ changes by $36.6814-18.3166=18.3648$, which is $0.997$ of $\ln10^8$. The extension $c_2=0$, free of the logarithm, is distinguished as this limit, and it contains the $\nu\to1$ limit of the $1s$ state.

For $\nu>1$, $e^{A\pi/\sigma}=-1$, so the matching condition, and with it the spectrum up to $O(R)$, repeats when $\ln R$ drops by $\pi/\sigma$. At $Z=150$, $\nu=1.0946$, $\sigma=0.44515$, and the period is $7.057$. Starting at $R=10^{-5}$ and stepping by a third of a period, the lowest level above $-0.9$ is $-0.1672,\ -0.8638,\ +0.1824,\ -0.1672$. Since $\partial V/\partial R=\nu/R^2>0$ inside, each level descends as $R$ shrinks; the rise to $+0.1824$ therefore means that one level has passed below $-0.9$ and the next is being read. The point limit does not exist, and the one-electron spectrum depends on the nuclear radius however small it is. The numerical check printed below holds the values used.

## Values computed for the example and the checks

```
1/alpha (Z at nu=1) = 137.036 
mc^2 = 510.999 keV
hbar/mc = 386.1593 fm
Z at nu=sqrt3/2 = 118.6767 
numerical threshold nu, kappa=-1 = 0.8660254 
numerical threshold nu, kappa=1 = 0.8660254 
numerical threshold nu, kappa=2 = 1.936492 
nu=sqrt3/2: ratio of norm^2 in successive decades = 0.9999999 
Ce57+ nu = 0.4232464 
Ce57+ gamma = E(1s) = 0.9060146 mc^2
Ce57+ binding = 48.02644 keV
Ce57+ 1-2gamma = -0.8120292 
Z=130 nu = 0.9486558 
Z=130 gamma = 0.3163101 
Z=130 2 nu gamma = 0.6001389 
beta=0 level n=0 = 0.3163101 mc^2
beta=0 level n=1 = 0.8112676 mc^2
beta=0 level n=2 = 0.9253965 mc^2
beta=0 ground binding = 349.3648 keV
beta=inf lowest level = -0.3163101 mc^2
beta=+1 lowest level = -0.2083769 mc^2
beta=-1 lowest level = -0.4473049 mc^2
beta at E->-1 = -0.2472188 (hbar/mc)^(2gamma)
beta=0 <V> = -2.845144 mc^2
beta=0 <V> = -1453.866 keV
norm N at a=1 = 0.4313985 
beta=+1 <V> cut at r=0.0001 = -218.3024 mc^2
beta=+1 <V> cut at r=1e-08 = -73546.05 mc^2
beta=+1 <V> cut at r=1e-12 = -2.494609e+07 mc^2
Z=130 min pot. integral ratio T=40/20 = 1.000892 
nu=1 min pot. integral ratio T=600/300 = 1.974189 
Z=150 min pot. integral ratio T=600/300 = 2.009193 
Z=130 t = -0.3369777 
beta_R/R^(2gamma) = -0.3652433 
dE/R^(2gamma) = 0.5081073 mc^2
R = 0.02071684 hbar/mc
  shift, full = 0.04196063 mc^2
  shift, first order = 0.04373484 mc^2
  shift, full = 21.44184 keV
R = 1e-06 hbar/mc
  shift, full = 8.131826e-05 mc^2
  shift, first order = 8.13268e-05 mc^2
nu=1 E(R=1e-8) = 0.05459529 mc^2
nu=1 E(R=1e-16) = 0.02726179 mc^2
nu=1 change of 1/E over ln(1e8) = 0.996965 
Z=150 nu = 1.094603 
Z=150 |gamma| = 0.4451466 
Z=150 period in ln R = 7.057434 
Z=150 lowest level above -0.9, R=1.000e-05 = -0.1672224 mc^2
Z=150 lowest level above -0.9, R=9.513e-07 = -0.8637901 mc^2
Z=150 lowest level above -0.9, R=9.050e-08 = 0.1824424 mc^2
Z=150 lowest level above -0.9, R=8.610e-09 = -0.1672229 mc^2
```
